# Biaxial Modulus and Thermal Stress of a Hexagonal c-Plane Film: a program that tests the result

```python
"""Biaxial modulus of a hexagonal c-plane film with a traction-free surface.

Result under test: equal in-plane strain eps gives the stress M*eps in every
in-plane direction, M = C11 + C12 - 2*C13**2/C33.
Cij: elastic stiffness (GPa); axis 3: film normal; P: plane-strain modulus
C11 - C13**2/C33; strain tensors hold tensor (not engineering) shears.
The reference side solves the zero-traction equations with full tensors.
Material inputs are rough typical values for GaN on Si(111).
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar

VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
ANGLES = np.linspace(0, np.pi, 37)


def to_tensor(v):
    return v[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def rotate(c, r):
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r, c, optimize=True)


def turn_z(a):
    return np.array([[np.cos(a), -np.sin(a), 0],
                     [np.sin(a), np.cos(a), 0], [0, 0, 1.0]])


def hexagonal(c11, c12, c13, c33, c44):
    v = np.diag([c11, c11, c33, c44, c44, (c11 - c12) / 2]).astype(float)
    v[0, 1] = v[1, 0] = c12
    v[0, 2] = v[2, 0] = v[1, 2] = v[2, 1] = c13
    return v


def solve_film(c, plane_strain):
    """Return stress and strain after solving for zero surface traction."""
    strain = np.zeros((3, 3))
    strain[:2, :2] = plane_strain
    bases = []
    for k in range(3):
        b = np.zeros((3, 3))
        b[k, 2] = b[2, k] = 1.0
        bases.append(b)
    columns = [np.einsum('ijkl,kl->ij', c, b)[:, 2] for b in bases]
    traction = np.einsum('ijkl,kl->ij', c, strain)[:, 2]
    x = np.linalg.solve(np.array(columns).T, -traction)
    strain = strain + sum(x[k] * bases[k] for k in range(3))
    return np.einsum('ijkl,kl->ij', c, strain), strain


def biaxial_by_direction(c):
    stress = solve_film(c, np.eye(2))[0]
    dirs = [np.array([np.cos(a), np.sin(a), 0]) for a in ANGLES]
    return np.array([n @ stress @ n for n in dirs])


def plane_modulus_by_direction(c):
    values = []
    for a in ANGLES:
        n = np.array([np.cos(a), np.sin(a)])
        stress = solve_film(c, np.outer(n, n))[0]
        values.append(n @ stress[:2, :2] @ n)
    return np.array(values)


def energy(c, plane_strain):
    stress, strain = solve_film(c, plane_strain)
    return 0.5 * np.sum(stress * strain)


# Symmetry: average an arbitrary stable tensor over n-fold rotations.
rng = np.random.default_rng(4)
seed = rng.normal(size=(6, 6))
raw = to_tensor(seed @ seed.T + 6 * np.eye(6))


def n_fold(n):
    return sum(rotate(raw, turn_z(2 * np.pi * k / n)) for k in range(n)) / n


six = n_fold(6)
assert np.allclose(rotate(six, turn_z(0.3)), six, atol=1e-11)
a11, a12 = six[0, 0, 0, 0], six[0, 0, 1, 1]
a13, a33, a44 = six[0, 0, 2, 2], six[2, 2, 2, 2], six[1, 2, 1, 2]
assert np.allclose(six, to_tensor(hexagonal(a11, a12, a13, a33, a44)),
                   atol=1e-11)
assert np.allclose(biaxial_by_direction(six), a11 + a12 - 2 * a13**2 / a33)
for fold in (3, 4):
    assert np.ptp(biaxial_by_direction(n_fold(fold))) < 1e-10
assert np.ptp(biaxial_by_direction(n_fold(2))) > 1e-2

# GaN film: modulus and complete in-plane law.
C11, C12, C13, C33, C44 = 390.0, 145.0, 105.0, 400.0, 100.0
voigt_gan = hexagonal(C11, C12, C13, C33, C44)
gan = to_tensor(voigt_gan)
M = C11 + C12 - 2 * C13**2 / C33
P = C11 - C13**2 / C33
assert np.allclose(biaxial_by_direction(gan), M)
assert np.allclose(plane_modulus_by_direction(gan), P)
general = np.array([[0.7, 0.2], [0.2, -0.3]])
general_stress = solve_film(gan, general)[0]
assert np.isclose(energy(gan, general), M * np.trace(general)**2 / 4
                  + (C11 - C12) / 4 * ((0.7 + 0.3)**2 + (2 * 0.2)**2))
for a in ANGLES:
    n = np.array([np.cos(a), np.sin(a)])
    t = np.array([-np.sin(a), np.cos(a)])
    law = M / 2 * np.trace(general) + (C11 - C12) / 2 * (
        n @ general @ n - t @ general @ t)
    assert np.isclose(n @ general_stress[:2, :2] @ n, law)
compliance = np.linalg.inv(voigt_gan)
young = 1 / compliance[0, 0]
poisson = -compliance[0, 1] / compliance[0, 0]
assert np.isclose(young / (1 - poisson), M)

# Contrasts: m-plane GaN (first axis along c) and cubic Si(001).
m_plane = rotate(gan, np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]]))
m_stress = solve_film(m_plane, np.eye(2))[0]
assert abs(m_stress[0, 0] - m_stress[1, 1]) > 10
S11, S12, S44 = 166.0, 64.0, 80.0
voigt_si = np.diag([S11] * 3 + [S44] * 3)
voigt_si[:3, :3] += S12 * (np.ones((3, 3)) - np.eye(3))
si = to_tensor(voigt_si)
si_biaxial = biaxial_by_direction(si)
si_plane = plane_modulus_by_direction(si)
assert np.ptp(si_biaxial) < 1e-9 and np.ptp(si_plane) > 10

# Thermal strain and stress. The mean Si expansion used here is on the low
# side: measured data average about 3.9e-6/K from 300 to 1300 K, which would
# lower the room-temperature stress from 0.96 to about 0.8 GPa.
T_growth, T_room, T_use = 1300.0, 300.0, 450.0
alpha_film, alpha_sub, alpha_sub_room = 5.6e-6, 3.6e-6, 2.6e-6
cooling = T_growth - T_room
eps = (alpha_film - alpha_sub) * cooling
eps_ratio = (1 - alpha_sub * cooling) / (1 - alpha_film * cooling) - 1
assert abs(eps_ratio / eps - 1) < 0.01  # next order is alpha*cooling
sigma = M * eps
full_stress, full_strain = solve_film(gan, eps * np.eye(2))
eps_normal = -2 * C13 / C33 * eps
assert np.isclose(full_strain[2, 2], eps_normal)
assert np.isclose(full_stress[0, 0], sigma)
stored = M * eps**2
assert np.isclose(energy(gan, eps * np.eye(2)), stored)

# Crack relief: free the strain across the crack, hold the strain along it.
# The thickness scale assumes full relief over one film thickness on each side
# of the crack. A channel crack in GaN on Si(111) releases about 2.8 times as
# much energy, which puts the cracking threshold near 0.56 um, below h_film.
relaxed = minimize_scalar(lambda x: energy(gan, np.diag([x, 1.0])))
released_numeric = (energy(gan, np.eye(2)) - relaxed.fun) * eps**2
released = sigma**2 / (2 * P)
assert np.isclose(released_numeric, released, rtol=1e-7)
fracture_energy = 4.0
crack_scale = fracture_energy / (2 * released * 1e9)

# Finite substrate: force and moment balance of a bending bilayer.
h_film, h_sub = 1.0, 1000.0
axes_111 = np.array([np.array([1, -1, 0]) / np.sqrt(2),
                     np.array([1, 1, -2]) / np.sqrt(6),
                     np.array([1, 1, 1]) / np.sqrt(3)])
bulk3 = S11 + 2 * S12
M_sub = 6 * S44 * bulk3 / (bulk3 + 4 * S44)
assert np.allclose(biaxial_by_direction(rotate(si, axes_111)), M_sub)
low, high = h_sub / 2, h_sub / 2 + h_film
i0, i1, i2 = [(high**k - low**k) / k for k in (1, 2, 3)]
balance = np.array([[M_sub * h_sub + M * i0, M * i1],
                    [M * i1, M_sub * h_sub**3 / 12 + M * i2]])
shift, curvature = np.linalg.solve(balance, [-M * eps * i0, -M * eps * i1])
loss = -(shift + curvature * (low + high) / 2) / eps
loss_leading = 4 * M * h_film / (M_sub * h_sub)
assert abs(loss / loss_leading - 1) < 0.03  # higher orders in h_film/h_sub

# Piezoelectric stiffening at zero electric displacement (SI units).
e31, e33, relative_permittivity = -0.4, 0.7, 10.0
kappa = relative_permittivity * epsilon_0
c13, c33 = C13 * 1e9, C33 * 1e9
scale = 1e10  # solve for field/scale to lower the matrix condition number
normal, field = np.linalg.solve(
    np.array([[c33, -e33 * scale], [e33, kappa * scale]]),
    [-2 * c13, -2 * e31])
M_open = C11 + C12 + (c13 * normal - e31 * field * scale) / 1e9
e_eff = e31 - e33 * c13 / c33
kappa_eff = kappa + e33**2 / c33
piezo_rise = 2 * e_eff**2 / kappa_eff / 1e9
assert np.isclose(M_open - M, piezo_rise, rtol=1e-7)

# Remaining neglected effects.
mismatch, kept_fraction = -0.024, 0.05
growth_stress = M * mismatch * kept_fraction
stress_room_alpha = M * (alpha_film - alpha_sub_room) * cooling
stress_use = M * (alpha_film - alpha_sub) * (T_growth - T_use)
tilt = np.deg2rad(1.0)
turn_x = np.array([[1, 0, 0], [0, np.cos(tilt), -np.sin(tilt)],
                   [0, np.sin(tilt), np.cos(tilt)]])
tilt_error = np.max(np.abs(biaxial_by_direction(rotate(gan, turn_x)) / M - 1))
nonlinear_factor = 10.0

print(f"GaN C11, C12, C13: {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"GaN C33, C44: {C33:.0f}, {C44:.0f} GPa")
print(f"Biaxial modulus M: {M:.1f} GPa")
print(f"Direct solve, min and max over directions: "
      f"{biaxial_by_direction(gan).min():.1f}, "
      f"{biaxial_by_direction(gan).max():.1f} GPa")
print(f"C11+C12 (normal strain clamped): {C11 + C12:.1f} GPa")
print(f"Clamped value too high by: {100 * ((C11 + C12) / M - 1):.1f} %")
print(f"In-plane Young modulus: {young:.1f} GPa")
print(f"In-plane Poisson ratio: {poisson:.4f} (no unit)")
print(f"Plane-strain modulus P: {P:.1f} GPa")
print(f"m-plane GaN stress/strain along c: {m_stress[0, 0]:.1f} GPa")
print(f"m-plane GaN stress/strain along a: {m_stress[1, 1]:.1f} GPa")
print(f"Si C11, C12, C44: {S11:.0f}, {S12:.0f}, {S44:.0f} GPa")
print(f"Si(001) biaxial modulus: {si_biaxial[0]:.1f} GPa")
print(f"Si(001) plane-strain modulus, min and max: "
      f"{si_plane.min():.1f}, {si_plane.max():.1f} GPa")
print(f"Si(111) biaxial modulus: {M_sub:.1f} GPa")
print(f"Growth, room, use temperature: "
      f"{T_growth:.0f}, {T_room:.0f}, {T_use:.0f} K")
print(f"Mean expansion GaN, Si: {alpha_film * 1e6:.1f}, "
      f"{alpha_sub * 1e6:.1f} 1e-6/K")
print(f"Thermal in-plane strain: {100 * eps:.3f} %")
print(f"Strain normal to film: {100 * eps_normal:.3f} %")
print(f"Film stress at room temperature: {sigma:.3f} GPa")
print(f"Stored energy density: {stored * 1e3:.3f} MJ/m3")
print(f"Energy density released by crack: {released * 1e3:.3f} MJ/m3")
print(f"Fracture energy, both faces: {fracture_energy:.1f} J/m2")
print(f"Crack scale if one thickness relaxes per side: {crack_scale * 1e6:.2f} um")
print(f"Film, wafer thickness: {h_film:.0f}, {h_sub:.0f} um")
print(f"Mismatch to AlN: {100 * mismatch:.1f} %")
print(f"Unrelaxed fraction of mismatch: {100 * kept_fraction:.0f} %")
print(f"Neglected growth stress: {growth_stress:.3f} GPa")
print(f"Si expansion at room temperature: {alpha_sub_room * 1e6:.1f} 1e-6/K")
print(f"Stress with that Si value throughout: {stress_room_alpha:.3f} GPa")
print(f"Stress at use temperature: {stress_use:.3f} GPa")
print(f"Stress loss, bending wafer, full solve: {100 * loss:.3f} %")
print(f"Stress loss, leading formula: {100 * loss_leading:.3f} %")
print(f"Piezoelectric e31, e33: {e31:.1f}, {e33:.1f} C/m2")
print(f"Relative permittivity: {relative_permittivity:.0f} (no unit)")
print(f"Piezoelectric rise of M: {piezo_rise:.2f} GPa")
print(f"Piezoelectric rise of M: {100 * piezo_rise / M:.2f} %")
print(f"Second-order strain correction, alpha per length at growth: "
      f"{100 * (eps_ratio / eps - 1):.2f} %")
print(f"Nonlinear elasticity, rough upper bound: {100 * nonlinear_factor * eps:.1f} %")
print(f"Largest change for 1 degree tilt: {100 * tilt_error:.4f} %")
print("success")
```

Running it gives:

```
GaN C11, C12, C13: 390, 145, 105 GPa
GaN C33, C44: 400, 100 GPa
Biaxial modulus M: 479.9 GPa
Direct solve, min and max over directions: 479.9, 479.9 GPa
C11+C12 (normal strain clamped): 535.0 GPa
Clamped value too high by: 11.5 %
In-plane Young modulus: 324.4 GPa
In-plane Poisson ratio: 0.3240 (no unit)
Plane-strain modulus P: 362.4 GPa
m-plane GaN stress/strain along c: 437.7 GPa
m-plane GaN stress/strain along a: 402.1 GPa
Si C11, C12, C44: 166, 64, 80 GPa
Si(001) biaxial modulus: 180.7 GPa
Si(001) plane-strain modulus, min and max: 141.3, 170.3 GPa
Si(111) biaxial modulus: 229.8 GPa
Growth, room, use temperature: 1300, 300, 450 K
Mean expansion GaN, Si: 5.6, 3.6 1e-6/K
Thermal in-plane strain: 0.200 %
Strain normal to film: -0.105 %
Film stress at room temperature: 0.960 GPa
Stored energy density: 1.919 MJ/m3
Energy density released by crack: 1.271 MJ/m3
Fracture energy, both faces: 4.0 J/m2
Crack scale if one thickness relaxes per side: 1.57 um
Film, wafer thickness: 1, 1000 um
Mismatch to AlN: -2.4 %
Unrelaxed fraction of mismatch: 5 %
Neglected growth stress: -0.576 GPa
Si expansion at room temperature: 2.6 1e-6/K
Stress with that Si value throughout: 1.440 GPa
Stress at use temperature: 0.816 GPa
Stress loss, bending wafer, full solve: 0.829 %
Stress loss, leading formula: 0.835 %
Piezoelectric e31, e33: -0.4, 0.7 C/m2
Relative permittivity: 10 (no unit)
Piezoelectric rise of M: 7.59 GPa
Piezoelectric rise of M: 1.58 %
Second-order strain correction, alpha per length at growth: 0.56 %
Nonlinear elasticity, rough upper bound: 2.0 %
Largest change for 1 degree tilt: 0.0368 %
success
```
